Schrieffer–Wolff mapping of a two-lead Anderson dot

1. Model and conventions

Leads a = L, R; spin σ = ↑, ↓. Energies are measured from the common Fermi level of the leads. Both leads have the same levels ξ_k, with |ξ_k| ≤ D and a flat density of states ν per spin and lead.

H = H₀ + H_T
H₀ = Σ_{akσ} ξ_k c†_{akσ} c_{akσ} + ε_d n_d + U n_↑ n_↓
H_T = T + T†, T = Σ_{akσ} V_a c†_{akσ} d_σ

Here n_σ = d†_σ d_σ and n_d = n_↑ + n_↓. Tunnelling conserves spin, and V_a may be complex and does not depend on k.

Two charge excitation energies appear:
E₋ = −ε_d = |ε_d| (remove the dot electron to the Fermi level)
E₊ = ε_d + U (add a second electron from the Fermi level)

Premises:
(i) −U < ε_d < 0, so E₋ > 0 and E₊ > 0, and n_d = 1 is the lowest charge state.
(ii) Γ ≪ E₋, E₊, where Γ = Γ_L + Γ_R and Γ_a = πν|V_a|².
(iii) D ≪ E₋, E₊.

Write V² = |V_L|² + |V_R|², so Γ = πνV².

Spin operators (ħ = 1, σ the vector of Pauli matrices):
S = ½ Σ_{αβ} d†_α σ_{αβ} d_β
s_ab = ½ Σ_{kk'αβ} c†_{akα} σ_{αβ} c_{bk'β}

2. Generator

Seek an anti-Hermitian Q, first order in V, with [H₀, Q] = H_T. Let σ̄ be the spin opposite to σ. Taking an electron σ off the dot costs −ε_d if σ̄ is absent and −ε_d − U if σ̄ is present. Therefore

[H₀, c†_{akσ} d_σ (1 − n_σ̄)] = (ξ_k + E₋) c†_{akσ} d_σ (1 − n_σ̄)
[H₀, c†_{akσ} d_σ n_σ̄] = (ξ_k − E₊) c†_{akσ} d_σ n_σ̄

Hence Q = X − X† with

X = Σ_{akσ} V_a [ (1 − n_σ̄)/(ξ_k + E₋) + n_σ̄/(ξ_k − E₊) ] c†_{akσ} d_σ

Indeed [H₀, X] = T, and its adjoint gives [H₀, −X†] = T†. By (iii) no denominator vanishes.

Expand the transformed Hamiltonian, using [Q, H₀] = −H_T:

e^Q H e^(−Q) = H₀ + (H_T + [Q, H₀]) + ([Q, H_T] + ½[Q, [Q, H₀]]) + …
= H₀ + ½[Q, H_T] + …

The first-order term is gone. Terms of odd order change n_d by an odd number, so they have no elements inside the n_d = 1 block. The first omitted term in that block is of fourth order in V.

Why truncation is justified: let E be the smaller of E₋ and E₊. The sum N₀ = Σ_{ak}|V_a|² equals 2DνV² = 2DΓ/π. Each spin term of X has norm at most √N₀/(E − D), so

‖X‖² ≤ 4N₀/(E − D)² = 8DΓ/[π(E − D)²]

This tends to zero as Γ/E and D/E do. Every higher term contains further commutators with Q, each of which brings in a factor of at most 2‖Q‖ ≤ 4‖X‖.

3. Projection onto one dot electron

Let P project onto n_d = 1. The parts [X, T] and [X†, T†] change n_d by two and drop out:

½P[Q, H_T]P = ½P( XT† − T†X − X†T + TX† )P

By (iii), set ξ_k = 0 in the denominators. Acting on n_d = 1, X empties the dot, so σ̄ is absent. Ending on n_d = 1, X starts from double occupation, so σ̄ is present:

XP = TP/E₋, PX = −PT/E₊

With the adjoints of these relations, the four terms combine in pairs:

½P[Q, H_T]P = −P( T†T/E₋ + TT†/E₊ )P

The first term is a virtual visit to the empty dot, the second to the doubly occupied dot.

4. Spin algebra

Define A_σ = Σ_{ak} V_a* c_{akσ}. Then T = Σ_σ A†_σ d_σ and {A_σ, A†_σ'} = N₀ δ_σσ'. Also define

M = Σ_σ A†_σ A_σ
K = Σ_{σσ'} A†_σ A_σ' d†_σ' d_σ

Reordering the lead operators in T†T and the dot operators in TT† gives

T†T = Σ_{σσ'} d†_σ d_σ' A_σ A†_σ' = N₀ n_d − K
TT† = Σ_{σσ'} A†_σ A_σ' d_σ d†_σ' = M − K

The Pauli matrices obey σ_{αβ}·σ_{γδ} = 2δ_{αδ}δ_{βγ} − δ_{αβ}δ_{γδ}. Contract this with A†_α A_β d†_γ d_δ, and write s_A = ½ Σ A†_α σ_{αβ} A_β:

4 S·s_A = 2K − M n_d, so K = 2 S·s_A + ½M for n_d = 1

Insert everything:

−(N₀ − K)/E₋ − (M − K)/E₊
= 2(1/E₋ + 1/E₊) S·s_A + ½(1/E₋ − 1/E₊) M − N₀/E₋

The last term is a constant. Since s_A = Σ_ab V_a V_b* s_ab, and since E₋ + E₊ = U and E₊ − E₋ = 2ε_d + U, the Hamiltonian for n_d = 1 is, up to constants,

H_eff = Σ_{akσ} ξ_k c†_{akσ} c_{akσ} + Σ_ab J_ab S·s_ab + Σ_ab W_ab Σ_{kk'σ} c†_{akσ} c_{bk'σ}

J_ab = 2V_a V_b* U / [ |ε_d|(ε_d + U) ]
W_ab = V_a V_b* (2ε_d + U) / [ 2|ε_d|(ε_d + U) ]

The exchange is antiferromagnetic: J_LL and J_RR are non-negative. Potential scattering W_ab vanishes at ε_d = −U/2, where the two virtual processes cost the same energy.

5. Only one lead combination couples

Put v_a = V_a/V, so |v_L|² + |v_R|² = 1, and define

c†_{ekσ} = v_L c†_{Lkσ} + v_R c†_{Rkσ} (even)
c†_{okσ} = −v_R* c†_{Lkσ} + v_L* c†_{Rkσ} (odd)

This is a unitary rotation at each k. The lead energy stays diagonal because both leads share ξ_k. Both J_ab and W_ab are proportional to v_a v_b*, and Σ_a v_a c†_{akσ} = c†_{ekσ}. Hence

H_eff = Σ_{kσ} ξ_k (c†_{ekσ} c_{ekσ} + c†_{okσ} c_{okσ}) + J S·s_ee + W Σ_{kk'σ} c†_{ekσ} c_{ek'σ}

J = J_LL + J_RR = 2V² U/[ |ε_d|(ε_d + U) ]
W = W_LL + W_RR

The odd combination is free. Equivalently, the matrix J_ab has eigenvalues J and 0, so |J_LR|² = J_LL J_RR. The even channel has density of states ν per spin. With νV² = Γ/π,

νJ = (2Γ/π) U / [ |ε_d|(ε_d + U) ]
W/J = (2ε_d + U)/(4U)

At fixed Γ and U, the product |ε_d|(ε_d + U) = U²/4 − (ε_d + U/2)² is largest at ε_d = −U/2. There νJ takes its minimum, 8Γ/(πU).

6. Illustration: InAs nanowire dot

Given: U = 6 meV and barrier asymmetry 1:5, read as Γ_L : Γ_R.
Assumed model parameters: ε_d = −2 meV, Γ = 0.2 meV, and a band obeying (iii).

Excitation energies: E₋ = 2 meV and E₊ = 4.0 meV.
Premise (ii): Γ/E₋ = 0.10 and Γ/E₊ = 0.050.

Total exchange:
νJ = (2Γ/π) U/(E₋E₊) = 0.0955

The lead matrix follows from |V_a|² ∝ Γ_a:
νJ_LL = νJ Γ_L/Γ = 0.0159
νJ_RR = νJ Γ_R/Γ = 0.0796
ν|J_LR| = νJ √(Γ_L Γ_R)/Γ = 0.0356

Potential scattering: νW = 0.00796, which is 0.0833 of νJ.

The asymmetry distributes the exchange between the leads, while the even-channel coupling νJ depends on the barriers through the sum Γ alone. For this model dot, νJ = 0.0955.